# Exact exchange, 2D LDA and 2D B88 for Taut's two-electron dot

## Problem

Two electrons move in a plane, in a parabolic well of frequency $\omega=1$, and repel each other through the unscreened $1/r_{12}$ interaction:

$$
H=\sum_{i=1}^{2}\left(-\tfrac12\nabla_i^2+\tfrac12 r_i^2\right)+\frac{1}{r_{12}} .
$$

Hartree atomic units are used. For a semiconductor dot with a single isotropic parabolic band they are the effective units built from its effective mass and dielectric constant, about 11 meV and 10 nm for GaAs. The model is strictly planar. A real quantum well has a width comparable to that length, which softens the interaction: for the same in-plane density, a square well 10 nm wide weakens the exchange energy by about 12%, more than the functional errors found below.

(a) Show that $\Psi=N(1+r_{12})\,e^{-(r_1^2+r_2^2)/2}$ is the ground state, find its energy and derive its density $n(r)$.

(b) Show that the exact Kohn–Sham exchange energy of this density is $E_x=-U/2$, where $U$ is the Hartree energy, and evaluate it.

(c) Derive the two-dimensional LDA for exchange and find its error on the same density.

(d) Do the same for the 2D B88 functional
$$
E_x^{\rm B88}=-\sum_\sigma\int d^2r\,n_\sigma^{3/2}\left[C+\frac{\beta s_\sigma^2}{1+8\beta s_\sigma\,\mathrm{asinh}\,s_\sigma}\right],\qquad s_\sigma=\frac{|\nabla n_\sigma|}{n_\sigma^{3/2}},
$$
with $C=8/(3\sqrt\pi)$ and $\beta=0.007$, the value in the libxc implementation. Explain the factor 8 in the denominator.

(e) Locate the errors in space and compare them with the correlation energy.

An error means approximate minus exact. Percentages are relative to $|E_x|$ unless stated otherwise.

## Solution

### (a) Wave function and density

Let $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ and $\mathbf r=\mathbf r_1-\mathbf r_2$. Then $\tfrac12(\nabla_1^2+\nabla_2^2)=\tfrac14\nabla_R^2+\nabla_r^2$ and $r_1^2+r_2^2=2R^2+r^2/2$, so

$$
H=\left[-\tfrac14\nabla_R^2+R^2\right]+\left[-\nabla_r^2+\tfrac14r^2+\tfrac1r\right].
$$

For the centre of mass, $\nabla_R^2e^{-R^2}=(4R^2-4)e^{-R^2}$. The first bracket therefore turns $e^{-R^2}$ into $(1-R^2+R^2)e^{-R^2}$, and its energy is 1.

For the relative motion take $\phi=(1+r)g$ with $g=e^{-r^2/4}$. In two dimensions $\nabla^2(1+r)=1/r$, while $g'=-\tfrac r2g$ and $\nabla^2g=(\tfrac{r^2}{4}-1)g$. The product rule gives

$$
\nabla^2\phi=g\left[\frac1r-r+(1+r)\left(\frac{r^2}{4}-1\right)\right].
$$

In the second bracket of $H$ the terms in $r^2/4$ cancel, and

$$
\left(-\nabla_r^2+\frac{r^2}{4}+\frac1r\right)\phi
=g\left[-\frac1r+r+(1+r)+\frac1r+1\right]=2(1+r)g=2\phi .
$$

The total energy is $E=1+2=3$ Hartree. Since $R^2+r^2/4=(r_1^2+r_2^2)/2$, the product of the two factors is the stated $\Psi$. It is positive everywhere. The lowest spatial state of $H$ can also be chosen positive, and two positive functions cannot be orthogonal, so $\Psi$ is that state. It is symmetric under exchange of the electrons, hence a spin singlet.

**Normalization.** In the coordinates $\mathbf R,\mathbf r$,

$$
N^{-2}=\int e^{-2R^2}d^2R\int(1+r)^2e^{-r^2/2}d^2r
=\frac\pi2\,2\pi\int_0^\infty(r+2r^2+r^3)e^{-r^2/2}dr .
$$

The three radial integrals are $1$, $\sqrt{2\pi}$ and $2$. Thus $N^{-2}=\pi^2D$ with $D=3+\sqrt{2\pi}=5.5066$.

**A useful sum.** Both the density and its Fourier transform contain

$$
S(y)=\sum_{k=0}^\infty\frac{(3/2)_k}{(k!)^2}y^k,\qquad (a)_k=a(a+1)\cdots(a+k-1).
$$

To sum it, average $e^{y\cos^2\theta}$ over the angle. The average of $\cos^{2k}\theta$ is $(1/2)_k/k!$, and $\cos^2\theta=(1+\cos2\theta)/2$, so

$$
\sum_k\frac{(1/2)_k}{(k!)^2}y^k=e^{y/2}I_0(y/2).
$$

Because $(3/2)_k=(1+2k)(1/2)_k$, the operator $1+2y\,d/dy$ converts this sum into $S$. With $I_0'=I_1$,

$$
S(y)=e^{y/2}\left[(1+y)I_0(y/2)+yI_1(y/2)\right].
$$

**Density.** Integrating over the second electron, and counting both electrons, gives

$$
n(r)=2N^2e^{-r^2}\int d^2s\,(1+|\mathbf r-\mathbf s|)^2e^{-s^2}.
$$

Expand the square. The term 1 gives $\pi$, and $|\mathbf r-\mathbf s|^2$ gives $\pi(r^2+1)$. For the linear term put $\mathbf t=\mathbf s-\mathbf r$; the angular integral produces $2\pi I_0(2rt)$, whose power series gives

$$
\int d^2s\,|\mathbf r-\mathbf s|e^{-s^2}
=2\pi e^{-r^2}\sum_k\frac{r^{2k}}{(k!)^2}\int_0^\infty t^{2k+2}e^{-t^2}dt
=\frac{\pi^{3/2}}2e^{-r^2}S(r^2),
$$

since the $t$ integral is $\tfrac12\Gamma(k+\tfrac32)=\tfrac{\sqrt\pi}{4}(3/2)_k$. Twice this term, added to the others, yields

$$
n(r)=\frac{2e^{-r^2}}{\pi D}P(r),\quad
P=2+r^2+\sqrt\pi\,e^{-r^2/2}\left[(1+r^2)I_0+r^2I_1\right],
$$

with Bessel functions of argument $r^2/2$. At the centre $P=2+\sqrt\pi$ and $n(0)=0.4361$.

B88 also needs the slope. With $I_1'(z)=I_0(z)-I_1(z)/z$, all terms proportional to $r^2$ cancel in the derivative of the Bessel part, leaving

$$
P'=2r+\sqrt\pi\,r\,e^{-r^2/2}(I_0+I_1),\qquad
n'=-2rn+\frac{2e^{-r^2}}{\pi D}P'.
$$

### (b) Exact exchange

In the Kohn–Sham singlet both electrons occupy the same spatial orbital $\varphi=\sqrt{n/2}$. Exchange acts between equal spins, and there is one electron of each spin:

$$
E_x=-\frac12\sum_\sigma\iint\frac{\varphi^2(r)\varphi^2(r')}{|\mathbf r-\mathbf r'|}
=-\frac14\iint\frac{n(r)n(r')}{|\mathbf r-\mathbf r'|}=-\frac U2,
$$

where $U=\tfrac12\iint n(r)n(r')/|\mathbf r-\mathbf r'|$. Half of $U$ is the repulsion of each electron's charge cloud with itself, and exchange removes it. The relation rests on the single shared orbital; it does not carry over to the triplet, which needs two different orbitals. Also, $E_x$ belongs to the exact density here, not to a self-consistent Hartree–Fock density.

The integral is simplest in momentum space. The two-dimensional transform of $1/r$ is $2\pi/q$, so

$$
U=\frac12\int\frac{d^2q}{(2\pi)^2}\frac{2\pi}{q}\tilde n(q)^2=\frac12\int_0^\infty\tilde n(q)^2dq .
$$

For $\tilde n$, write $\mathbf r_1=\mathbf R+\mathbf r/2$. Averaging $e^{-i\mathbf q\cdot\mathbf R}$ over $e^{-2R^2}$ gives $e^{-x}$ with $x=q^2/8$. The relative factor is

$$
\frac1D\int_0^\infty(r+2r^2+r^3)e^{-r^2/2}J_0(qr/2)\,dr .
$$

Expand $J_0$ in powers and integrate term by term. The terms $r$, $r^3$ and $2r^2$ give, in that order, $e^{-x}$, $2(1-x)e^{-x}$ and $\sqrt{2\pi}\,S(-x)$. Therefore

$$
\tilde n(q)=\frac{2e^{-x}}D\left\{(3-2x)e^{-x}+\sqrt{2\pi}\,e^{-x/2}\left[(1-x)I_0(x/2)+xI_1(x/2)\right]\right\}.
$$

At $q=0$ this equals 2, the number of electrons. Numerical integration gives

$$
U=2.1729,\qquad E_x=-\frac{2.1729}{2}=-1.0865\ \text{Hartree}.
$$

A separate real-space evaluation of the orbital exchange integral agrees to all six printed decimals.

### (c) The local density approximation

In the unpolarized uniform gas $n=k_F^2/(2\pi)$. The density matrix of one spin is

$$
\rho_\sigma(r)=\frac1{2\pi}\int_0^{k_F}kJ_0(kr)dk=\frac n2\,\frac{2J_1(k_Fr)}{k_Fr}.
$$

The exchange hole is $-\sum_\sigma\rho_\sigma^2/n$, and half its Coulomb interaction with the electron at its centre is the energy per electron:

$$
\varepsilon_x=\frac12\int\frac{d^2r}{r}\left(-\frac n2\right)\left[\frac{2J_1(k_Fr)}{k_Fr}\right]^2
=-\frac{2\pi n}{k_F}\int_0^\infty\frac{J_1^2}{t^2}dt .
$$

The last integral follows from three derivatives, obtained with $J_0'=-J_1$ and $J_1'=J_0-J_1/t$:

$$
\begin{aligned}
(J_1^2/t)'&=2J_0J_1/t-3J_1^2/t^2,\\
(J_0J_1)'&=J_0^2-J_1^2-J_0J_1/t,\\
[t(J_0^2+J_1^2)]'&=J_0^2-J_1^2 .
\end{aligned}
$$

Integrate each from 0 to infinity. The boundary terms of the first two vanish, and $t(J_0^2+J_1^2)\to2/\pi$ at large $t$. Hence $\int J_0J_1/t\,dt=2/\pi$ and $\int J_1^2/t^2\,dt=\tfrac23\cdot\tfrac2\pi=\tfrac4{3\pi}$. With $k_F=\sqrt{2\pi n}$,

$$
\varepsilon_x=-\frac{8n}{3k_F}=-\frac43\sqrt{\frac2\pi}\,n^{1/2},\qquad
E_x^{\rm LDA}=-\frac43\sqrt{\frac2\pi}\int n^{3/2}d^2r .
$$

For the dot $\int n^{3/2}d^2r=0.92472$, so

$$
E_x^{\rm LDA}=-1.06385\times0.92472=-0.9838\ \text{Hartree}.
$$

The error is $-0.9838+1.0865=+0.1027$ Hartree, or $9.5\%$: LDA exchange is too weak.

**The limit of a stiff well.** For large $\omega$ the confinement dominates the repulsion, and to leading order $n=(2\omega/\pi)e^{-\omega r^2}$. Then $\tilde n=2e^{-q^2/(4\omega)}$, and

$$
E_x=-\frac14\int_0^\infty4e^{-q^2/(2\omega)}dq=-\sqrt{\frac{\pi\omega}{2}} .
$$

In the same limit $\int n^{3/2}d^2r=(2\omega/\pi)^{3/2}\,2\pi/(3\omega)$, which gives $E_x^{\rm LDA}=-32\sqrt\omega/(9\pi)$. The ratio

$$
\frac{E_x^{\rm LDA}}{E_x}=\frac{32\sqrt2}{9\pi^{3/2}}\approx0.90
$$

does not depend on $\omega$. A shortfall of about a tenth is thus already present for the Gaussian density of two noninteracting electrons.

### (d) The 2D B88 functional

For $s_\sigma=0$ the functional reduces to LDA: with $n_\sigma=n/2$, the sum over spins gives $2C(n/2)^{3/2}=(C/\sqrt2)n^{3/2}$, and $C/\sqrt2=\tfrac43\sqrt{2/\pi}$. For small $s_\sigma$ the bracket grows as $C+\beta s_\sigma^2$.

The factor 8 is fixed by the opposite limit. Replace it by an unknown $c$, and let $n_\sigma$ decay as $e^{-\alpha r^2}$, up to slower factors. Then $|\nabla n_\sigma|\simeq2\alpha rn_\sigma$, $s_\sigma$ becomes very large, and $\mathrm{asinh}\,s_\sigma\simeq\ln(2s_\sigma)\simeq\alpha r^2/2$. The gradient term dominates, and the energy density of one spin tends to

$$
-\frac{n_\sigma^{3/2}s_\sigma}{c\,\mathrm{asinh}\,s_\sigma}
\simeq-\frac{2\alpha rn_\sigma}{c\,\alpha r^2/2}=-\frac{4n_\sigma}{cr}.
$$

The exact exchange energy density may be taken as $-nv_H/4$, with

$$
v_H(r)=\int\frac{n(r')}{|\mathbf r-\mathbf r'|}d^2r'=\int_0^\infty\tilde n(q)J_0(qr)\,dq .
$$

Far away $v_H\to2/r$, so the exact result is $-n/(2r)$, or $-n_\sigma/(2r)$ for each spin. Agreement requires $c=8$. The choice is tied to a Gaussian tail of the density, such as parabolic confinement or a perpendicular magnetic field produces: for $n_\sigma\sim e^{-ar}$ one has $\mathrm{asinh}\,s_\sigma\simeq ar/2$, the energy density tends to $-2n_\sigma/(cr)$, and $c=4$ would be needed.

As a sample evaluation take $r=1$, where $n=0.23663$ and $s_\sigma=4.0271$. Then $\mathrm{asinh}\,s_\sigma=2.101$, the denominator is $1+8(0.007)(4.0271)(2.101)=1.474$, and the bracket is $1.5045+0.1135/1.474=1.5815$. Multiplication by $-\sqrt{n/2}=-0.34397$ gives $-0.5440$ Hartree per electron. LDA gives $-0.5175$ there, and the exact value $-v_H/4$ is $-0.5520$.

Integrated over the dot,

$$
E_x^{\rm B88}=-1.0488\ \text{Hartree},\qquad
E_x^{\rm B88}-E_x=+0.0376\ \text{Hartree},
$$

an error of $3.5\%$. The gradient term contributes $-0.0651$ Hartree and removes $63\%$ of the LDA error. Exchange remains too weak.

### (e) Where the errors arise, and their scale

The exchange energies per electron, in Hartree, are:

| $r$ (bohr) | exact | LDA | B88 |
|---:|---:|---:|---:|
| 0 | −0.7492 | −0.7026 | −0.7026 |
| 1 | −0.5520 | −0.5175 | −0.5440 |
| 2 | −0.2819 | −0.1568 | −0.2474 |
| 3 | −0.1740 | −0.0167 | −0.1163 |

At the centre the gradient vanishes by symmetry, so B88 must coincide with LDA and inherits its local error. Farther out the LDA value falls as $n^{1/2}$, hence like a Gaussian apart from slower factors, while the exact value falls as $1/(2r)$. B88 restores much of this missing tail.

Dividing the integrals at $r=1$ gives:

| error (Hartree) | $r<1$ | $r>1$ | total |
|---|---:|---:|---:|
| LDA | +0.0368 | +0.0658 | +0.1027 |
| B88 | +0.0259 | +0.0117 | +0.0376 |

With these energy densities, most of the LDA error comes from outside $r=1$, and most of the remaining B88 error from inside. The division is a convention: adding to an energy density a function that integrates to zero would change the regional entries but not the totals.

The correct asymptotic form does not make B88 accurate at moderate distances. Its energy per electron divided by $-1/(2r)$ is $0.80$ at $r=5$, $0.94$ at $r=10$ and $0.98$ at $r=20$. The size of the deviation follows from the large-$r$ form of the density. There $e^{-r^2/2}I_{0,1}(r^2/2)\to1/(r\sqrt\pi)$, so $P\simeq r^2+2r+2$ and $|n'|/n\simeq2r-2/r$. With $n_\sigma=e^{-r^2}P/(\pi D)$, the factor $r$ from the slope cancels against $\sqrt P$ in $s_\sigma=(|n'|/n)/\sqrt{n_\sigma}$, and $\mathrm{asinh}\,s_\sigma\simeq r^2/2+\ln\!\big(4\sqrt{\pi D}\big)=r^2/2+2.81$, up to terms that vanish as $1/r$. The ratio is then $(1-1/r^2)\,(r^2/2)/(r^2/2+2.81)\simeq1-6.6/r^2$, which gives $0.98$ at $r=20$. By then the density is too small for the remaining discrepancy to matter to the energy.

**Correlation energy.** The exact interaction energy follows from the relative wave function:

$$
W=\frac1D\int_0^\infty(1+r)^2e^{-r^2/2}dr=\frac{2+\sqrt{2\pi}}{3+\sqrt{2\pi}}=0.8184 .
$$

For the scaled, normalized function $\lambda^2\Psi(\lambda\mathbf r_1,\lambda\mathbf r_2)$ the kinetic, external and interaction energies are multiplied by $\lambda^2$, $\lambda^{-2}$ and $\lambda$. Stationarity at $\lambda=1$ requires $2T-2V_{\rm ext}+W=0$. Combined with $T+V_{\rm ext}+W=3$, this gives $V_{\rm ext}=(3-W/2)/2=1.2954$ and $T=0.8862$.

The Kohn–Sham kinetic energy is that of two electrons in $\varphi$:

$$
T_s=\int|\nabla\varphi|^2d^2r=\int\frac{|\nabla n|^2}{8n}d^2r=0.7810 .
$$

The correlation energy is what remains of the total:

$$
\begin{aligned}
E_c&=E-T_s-V_{\rm ext}-U-E_x\\
&=3-0.7810-1.2954-2.1729+1.0865=-0.1628\ \text{Hartree}.
\end{aligned}
$$

The LDA exchange error is $63\%$ of $|E_c|$, and the B88 error is $23\%$. Both have the sign opposite to $E_c$. Adding the exact correlation energy to either functional would leave its exchange error in place; a total that came out right would require a correlation approximation that is too negative by the same amount.

These errors are for a strictly two-dimensional singlet at $\omega=1$, with the functionals evaluated on the exact density. A self-consistent calculation would change the density as well; since it minimizes the approximate total energy, that total would lie below its value on the exact density, by an amount not computed here. The numerical output gives the integrated energies and the table entries to more digits.

## Values computed for the example and the checks

```
Two-electron 2D parabolic dot, omega = 1 (Hartree atomic units)
local energy, mean over test points = 3.00000 Hartree
largest deviation from 3 = 5.7e-07 Hartree
normalization sum 3+sqrt(2 pi) = 5.506628
integrated density = 2.00000000 electrons
LDA coefficient (4/3)sqrt(2/pi) = 1.063846
spin coefficient C = 8/(3 sqrt(pi)) = 1.504506
B88 beta read from libxc = 0.007000
r (bohr), n (bohr^-2), s, then exchange energy per electron (Hartree):
    r       n        s      exact      LDA       B88
  0.0  0.436132   0.0000  -0.74922  -0.70257  -0.70257
  0.5  0.381519   1.2985  -0.69363  -0.65711  -0.66189
  1.0  0.236633   4.0271  -0.55201  -0.51751  -0.54400
  1.5  0.092730  11.0488  -0.39543  -0.32396  -0.38705
  2.0  0.021726  32.9016  -0.28188  -0.15681  -0.24744
  3.0  0.000245 500.3539  -0.17404  -0.01665  -0.11633
B88 tail divided by -1/(2r), r = 5 bohr: 0.8022
B88 tail divided by -1/(2r), r = 10 bohr: 0.9402
B88 tail divided by -1/(2r), r = 20 bohr: 0.9840
Hartree energy U = 2.172904 Hartree
exact exchange Ex = -U/2 = -1.086452 Hartree
real-space orbital exchange = -1.086452 Hartree
integral of n^(3/2) = 0.924717 bohr^-1
2D LDA exchange = -0.983756 Hartree
2D B88 exchange = -1.048844 Hartree
B88 gradient contribution = -0.065088 Hartree
LDA error = +0.102696 Hartree
B88 error = +0.037608 Hartree
LDA error / |Ex| = +9.452 percent
B88 error / |Ex| = +3.462 percent
LDA error from r<1, r>1 = +0.036848, +0.065848 Hartree
B88 error from r<1, r>1 = +0.025922, +0.011686 Hartree
exact interaction energy W = 0.818401 Hartree
external energy V_ext = 1.295400 Hartree
exact kinetic energy T = 0.886199 Hartree
Kohn-Sham kinetic energy Ts = 0.780987 Hartree
correlation energy Ec = -0.162839 Hartree
```
